Floating probe voltages at finite bias by a safeguarded Newton iteration

**1. One probe**

A conductor joins a source S, a drain D and one voltage probe P. An ideal voltmeter lets P float until its net current is zero. Suppose the probability of passing between P and S is a constant T_S, and between P and D a constant T_D. Let μ_a be the electrochemical potential of reservoir a, and f_a(E) = 1/(1 + exp[(E − μ_a)/kT]) its Fermi function, with one temperature for all. Since ∂f/∂μ = −∂f/∂E integrates to one over energy,

∫(f_a − f_b) dE = μ_a − μ_b.

Zero current therefore means T_S(μ_P − μ_S) + T_D(μ_P − μ_D) = 0, or

μ_P = (T_Sμ_S + T_Dμ_D)/(T_S + T_D).

The equation is linear, and one Newton step solves it from any start.

Now let P exchange electrons with S in one narrow line at E_S and with D in another at E_D, with integrated strengths A_S > A_D. Let μ_S lie far above both lines and μ_D far below, on the scale kT. The balance is

A_S[f_P(E_S) − 1] + A_D f_P(E_D) = 0.

If E_S lies many kT above E_D, the root has f_P(E_D) ≈ 1. Then f_P(E_S) = (A_S − A_D)/A_S, and inverting the Fermi function gives

μ_P = E_S + kT ln[(A_S − A_D)/A_D].

A start midway between the lines has f_P(E_S) ≈ 0 and f_P(E_D) ≈ 1. The current is then proportional to A_D − A_S, which is not small, while its derivative is exponentially small. If the lines are far enough apart, Newton's quotient sends μ_P far outside the voltage window: for A_S = 2A_D and a separation of 12 kT, the step is about 135 kT. The root is unique and harmless, but the plain iteration needs a safeguard.

**2. Currents of many terminals**

Let T_ab(E) be the transmission from terminal b to terminal a, summed over modes, with T_aa the reflection. Let M_a(E) be the number of open modes in lead a. Spin gives a factor 2. Take e > 0 and count electron flow out of a reservoir as positive, so that voltages are V_a − V_D = −(μ_a − μ_D)/e. Transport is phase coherent between reservoirs, and T_ab does not depend on the unknown probe potentials.

Reservoir a emits M_a f_a and receives Σ_b T_ab f_b per unit energy, both times 2/h. Hence

I_a = (2e/h)∫[M_a f_a − Σ_b T_ab f_b] dE.   (1)

The scattering matrix S is unitary. SS† = 1 gives Σ_b T_ab = M_a, and S†S = 1 gives Σ_a T_ab = M_b. The row rule turns (1) into

I_a = (2e/h)∫ Σ_b T_ab(f_a − f_b) dE.   (2)

The column rule gives Σ_a I_a = 0. Neither needs T_ab = T_ba, so both hold in a magnetic field.

Let p, q run over probes and s over terminals with fixed potentials. The unknowns μ_p obey I_p = 0 for every p. The probe temperatures are fixed, so a probe may still exchange heat.

**3. The Jacobian and what its signs imply**

Write w_q = ∂f_q/∂μ_q = f_q(1 − f_q)/kT. Each f_q depends on its own potential alone, so differentiating (1) gives

J_pq = ∂I_p/∂μ_q = (2e/h)∫(M_pδ_pq − T_pq)w_q dE.   (3)

Off the diagonal J_pq ≤ 0: filling another probe sends more electrons into p. Define the leak from q to the fixed terminals, L_q = Σ_s T_sq. By the column rule, M_q − Σ_p T_pq = L_q, so the column sums of J over the probes are

c_q = Σ_p J_pq = (2e/h)∫L_q w_q dE.   (4)

Assume that each probe has L_q > 0 over some range of energy. At T > 0, w_q is positive everywhere, so c_q > 0.

Let D be the diagonal part of J, and let B_pq = |J_pq|/J_qq for p ≠ q, with B_pp = 0. Then J = (1 − B)D. The entries of B are non-negative and each column sums to less than one, so the geometric series converges:

J⁻¹ = D⁻¹(1 + B + B² + …).

Thus J is invertible at every point, and J⁻¹ has no negative entry. A small extra current drawn out of any probe reservoir into the conductor lowers no probe's μ.

Uniqueness needs a statement about finite differences. Take two sets of probe potentials, with differences Δμ_p and Δf_p, and let σ_p = sgn Δμ_p. At each energy Δf_p has the sign of Δμ_p. From (1),

Σ_p σ_pΔI_p = (2e/h)∫[Σ_p M_p|Δf_p| − Σ_pq σ_pT_pqΔf_q] dE.

The double sum is at most Σ_pq T_pq|Δf_q|. Collecting the terms of each q and using the column rule,

Σ_p σ_pΔI_p ≥ (2e/h)Σ_q∫L_q|Δf_q| dE.   (5)

Two different roots would make the left side zero and the right side positive. There is at most one root.

For existence, put all probes at the lowest fixed potential. With a common temperature f_p ≤ f_b for every b, so (2) gives I_p ≤ 0. Now solve I_p = 0 for one probe at a time. Since J_pp > 0, μ_p must rise; since J_qp ≤ 0, the other probe currents can only fall and stay non-positive. No potential passes the highest fixed one, because there f_p ≥ f_b and I_p ≥ 0. The potentials form a rising bounded sequence. Its increments vanish in the limit, and by continuity so do all the probe currents. The root lies between the extreme fixed potentials.

The bounds use the common temperature. Uniqueness does not: it needs each probe's temperature to be given, whatever the others are. A group of probes with no path to a fixed terminal has an undetermined common potential. A probe connected through other probes alone needs an extended argument, since its own c_q vanishes.

**4. Newton's step and its safeguard**

Newton's step solves Σ_q J_pq δμ_q = −I_p. Let e_q be the present error, μ_q minus the root. Because (1) is a sum of functions of single potentials, the second-order term has no mixed products:

0 = I_p − Σ_q J_pq e_q + ½Σ_q K_pq e_q² + O(e³),  K_pq = ∂J_pq/∂μ_q.

Multiply by J⁻¹ and subtract J⁻¹I from e. In matrix form, with e² the vector of squares, the new error is

e_new = e − J⁻¹I = ½J⁻¹K e² + O(e³).   (6)

The curvature has a direct meaning. For p ≠ q use ∂w_q/∂μ_q = −∂w_q/∂E and integrate by parts:

K_pq = −(2e/h)∫(dT_pq/dE)w_q dE.

The boundary terms vanish because transmission between different leads is zero at the band bottom and w_q is negligible at the top. The diagonal has the same form, with Σ_b≠p T_pb in place of −T_pp. Newton's error thus comes from the slope of the transmissions averaged over a thermal width. For constant transmissions K = 0, as in the first example of section 1.

The safeguard uses F = Σ_p|I_p| and the fixed-potential window widened by kT at both ends. A full Newton step is accepted if it stays inside and at least halves F. Otherwise one sweep is made: each probe in turn is set to the root of its own current, found by bracketing. Such a root exists in the window, by the argument used for the bounds.

A sweep cannot raise F. When μ_p moves to its root, |I_p| falls by (2e/h)∫(M_p − T_pp)|Δf_p| dE. The other |I_q| rise together by at most (2e/h)∫Σ_q≠p T_qp|Δf_p| dE. The net fall is at least

(2e/h)∫L_p|Δf_p| dE,

which is positive unless μ_p did not move.

Convergence from any start in the window follows. If infinitely many Newton steps are accepted, F is halved infinitely often and tends to zero; by (5) the potentials then tend to the root. If from some point on there are sweeps alone, the potentials have a limit point in the closed window. A sweep depends continuously on its input and strictly lowers F away from the root, so a limit point other than the root would contradict the convergence of F. The true root lies inside the widened window, so near it (6) ensures that Newton steps are accepted.

**5. From a residual to an error in voltage**

Let r_p be small remaining probe currents and δμ_q the corresponding errors. The argument that led to (5), applied to r = Jδμ, gives

Σ_p|r_p| ≥ Σ_q c_q|δμ_q|.   (7)

Each error is at most the summed residual divided by the smallest c_q, to first order. The column sums of the Jacobian thus supply an error bound at no further cost. If a leak is weak, the bound is weak too: a small residual current then no longer guarantees a small error in voltage, though strong coupling to other, well-anchored probes may still keep the error small.

This bound covers the iteration. Errors in the energy integrals, the lattice and the physical model need separate estimates.

**6. Transmissions and energy integrals**

The example is a strip 50 nm wide and 200 nm long, with effective mass 0.067 electron masses. Three hard-walled side leads, each 50 nm wide, are centred 50, 100 and 150 nm from the source end: P1 and P3 on the upper edge, P2 on the lower. A 1 T field acts in the strip alone. The potentials are μ_S = 10 meV and μ_D = 6 meV, and at 4.2 K kT = 0.362 meV.

On a square lattice of step a, the kinetic energy becomes a site energy 4t and a hopping −t, with t = ħ²/(2ma²) = 32.75 meV at a = 4.167 nm. The field multiplies a hop along +x at height y by exp(ieBya/ħ). In a lead with 12 steps per width,

E = ε_m + 2t − 2t cos k,  ε_m = 2t[1 − cos(πm/12)].

The surface Green function g_s of a semi-infinite lead obeys 1/g_s = E − ε_m − 2t − t²g_s. Trying g_s = −exp(ik)/t makes the right side −2t cos k + t exp(ik) = −t exp(−ik), which is indeed 1/g_s. The outgoing choice has sin k > 0 for an open mode and a decaying exponential for a closed one. Hence the self-energy and the broadening are

Σ_m = t²g_s = −t exp(ik),  Γ_m = −2 Im Σ_m = 2t sin k.

For a closed mode Γ_m = 0. One diagonalization of the closed strip gives its boundary Green function g at all energies. With leads attached,

(1 − gΣ)G = g,  S = −1 + iΓ^½GΓ^½.

The unitarity used above can be verified. From G⁻¹ = E − H − Σ follows G − G† = G†(Σ − Σ†)G = −iG†ΓG. Then

S†S − 1 = Γ^½[−i(G − G†) + G†ΓG]Γ^½ = Γ^½[−G†ΓG + G†ΓG]Γ^½ = 0.

The lead thresholds are 2.23, 8.78 and 19.19 meV, so the second subband opens inside the bias window. Near a threshold transmissions can vary as the square root of the distance in energy. Between neighbouring thresholds E₁ and E₂ set

E = (E₁ + E₂)/2 − [(E₂ − E₁)/2]cos θ.

Then √(E − E₁) = √(E₂ − E₁) sin(θ/2), which is smooth in θ, and likewise at E₂. Panels at most about 1 meV wide resolve the Fermi steps. Each is compared with its two halves, using eight Gauss points per panel, and divided further if any integrated transmission changes by 10⁻⁶ meV or more. The 528 final nodes are 33 panels times two halves times eight points: no panel needed a second division. The upper limit is 22 meV, where even f_S is about exp(−12/0.362) ≈ 4·10⁻¹⁵.

**7. The computed potentials**

All probes start at 8 meV. The first trial Newton step fails an acceptance condition, and a sweep replaces it. The sum F then runs

151 → 10.1 → 7.7·10⁻² → 1.1·10⁻⁵ → 4.4·10⁻¹³ nA.

The last three arrows are Newton steps. The last value is close to rounding error for currents of order 100 nA, so it says little about the order of convergence. A cleaner test starts at errors of 0.02·(1, −0.5, 0.7) meV and at half of these. One Newton step leaves errors in the ratio 3.98, against 4 from (6).

The model's result is

μ_P1 = 9.33 meV, μ_P2 = 7.45 meV, μ_P3 = 8.59 meV,

or V_p − V_D = −3.33, −1.45 and −2.59 mV. The source current is 206 nA on this lattice; a 2.08 nm lattice gives 201 nA. P3 is nearer to the drain than P2 and yet floats at a higher μ. The order of these potentials is not the order along the strip; the shares of magnetic deflection and interference have not been separated.

The net currents were evaluated again with seven Gauss points per half panel, hence at new energies. Their magnitudes were 3.5·10⁻¹¹, 1.2·10⁻¹⁰ and 3.4·10⁻¹¹ nA, together 1.9·10⁻¹⁰ nA. The printed Jacobian has column sums, in units of 2e²/h,

c_P1 = 1.268 − 0.281 − 0.404 = 0.583,
c_P2 = 0.647 − 0.072 − 0.046 = 0.529,
c_P3 = 0.806 − 0.020 − 0.169 = 0.617.

One unit corresponds to 77.48 nA/meV. By (7), these currents correspond to errors of at most

1.9·10⁻¹⁰/(77.48 × 0.529) ≈ 5·10⁻¹² meV.

By the same bound, a meter drawing 1 nA from one probe would move no potential by more than about 0.024 meV.

Two tests bear on the Jacobian and the root. At probe potentials 7.1, 8.9 and 9.6 meV, (3) agrees with central differences of step 0.001 meV to 9·10⁻⁸ of 2e²/h. Sweeps alone, which use no derivative, start from the lower corner and reach the same root to about 10⁻¹³ meV after 14 sweeps.

Zero net current does not mean zero current at each energy. Half the integral of the absolute energy-resolved current is 32, 59 and 15 nA for P1, P2 and P3 on this lattice, and 32, 57 and 14 nA on a 1.56 nm lattice. These are the electrons that leave a probe at some energies and are replaced at others.

**8. Two limits**

For small bias, linearize about the mean potential μ₀ = 8 meV. With J evaluated there for all terminals, Σ_q J_pq δμ_q = −Σ_s J_ps δμ_s. If also T → 0, w_q becomes a delta function at μ₀ and the transmissions at 8 meV suffice. Let x_p = (μ_p − μ_D)/(μ_S − μ_D). The printed values give

0.4460x₁ − 0.1746x₂ − 0.0474x₃ = 0.0084,
−0.0742x₁ + 0.7163x₂ − 0.1746x₃ = 0.3287,
−0.0081x₁ − 0.0742x₂ + 0.4460x₃ = 0.2221.

The solution is x = (0.335, 0.643, 0.611). Scaled to the full 4 meV, μ_p = 6 + 4x_p gives 7.34, 8.57 and 8.44 meV. Linear response at 4.2 K gives 8.49, 7.83 and 8.19 meV, and the full calculation 9.33, 7.45 and 8.59 meV. Thermal averaging alone reverses the order of P1 and P2, and finite bias then moves P1 by another 0.83 meV. In this device neither energy average may be replaced by the value at the centre. These numbers are for the 4.17 nm lattice; a 1.56 nm lattice moves the first two sets by up to 0.11 meV and leaves the order of the potentials in each set unchanged.

The opposite limit, narrow lines, tests the safeguard. Prescribe Lorentzian transmissions of half-width 0.02 meV, cut off to zero outside the range from 3 to 13 meV, at 0.5 K, where kT = 0.043 meV, keeping the row and column rules. P1 meets S at 9.5 meV with peak 0.45, and D at 6.5 meV with peak 0.20. P2 meets S at 9.2 meV with 0.20, and D at 6.8 meV with 0.45. The probes meet each other at 7.5 meV with 0.10. No potential landscape is claimed to produce this network.

From 8 meV the first Newton step would be 38 meV for P1 and −25 meV for P2, in a window 4 meV wide. It lands far outside the range where anything is transmitted. There the Jacobian is zero to within 10⁻¹² of 2e²/h, so plain Newton cannot go on. The safeguarded iteration needs one sweep and four Newton steps. In the zero-width limit the balance of P1 is 0.45(f − 1) + 0.20 + 0.10 = 0 at its 9.5 meV line. So f = 1/3 and

μ_P1 = 9.5 + 0.043 ln(1/2) = 9.470 meV.

For P2 the same reasoning gives f = 2/3 and 6.830 meV. The computed 9.461 and 6.838 meV lie slightly farther from the line centres. This is the expected direction, since averaging over a line of finite width flattens the Fermi step.

**9. Errors outside the iteration**

Refining the lattice from 6.25 to 4.17 nm, with all else fixed, moves the potentials by 0.005, −0.126 and 0.068 meV. If the error fell as a², the remaining part would be 4.17²/(6.25² − 4.17²) ≈ 0.8 of these shifts. On that assumption the potentials are good to about 0.1 meV as solutions of the continuum model, although the lattice equations are solved far more closely. A 1.56 nm lattice stays within this 0.1 meV, though only P2 follows the a² rule, which predicts 0.003, −0.087 and 0.047 meV: it moves the potentials by a further −0.014, −0.081 and 0.019 meV, to 9.31, 7.37 and 8.61 meV. The second decimals in section 7 therefore belong to the 4.17 nm lattice, not to the continuum model.

The parameters are in the regime of a clean GaAs two-dimensional electron gas: the mass is the rough GaAs value, and the density of a wide two-dimensional reservoir at the mean potential is 2.2·10¹¹ cm⁻² (a 50 nm lead, with one open subband, holds about 1.3·10¹¹ cm⁻²). A rough mobility of 10⁶ cm²/Vs gives a mean free path near 8 μm, far above the device length, so most electrons cross without being scattered by disorder. Weak disorder still alters the interference: short-range random potentials matched to this mobility shifted the probe potentials by up to 0.2 meV in four trial samples. Confining the field to 200 nm is artificial; in the leads 1 T would raise the lowest subband by about 0.11 meV and the second, which opens inside the bias window, by about 0.23 meV. Extending the field 50 to 75 nm into all leads and tapering it off beyond shifts the potentials by about +0.02, +0.07 and −0.06 meV on the 4.17 nm lattice. Zeeman splitting is 0.025 meV, small beside kT.

The fixed band bottom matters more. In a real device charge rearranges under bias and carries the band bottoms with it. As an estimate, a linear potential from +2 meV at the source to −2 meV at the drain was imposed, with the lead bottoms following it. At the same reservoir potentials, temperature and 6.25 nm lattice, the probe potentials fall by 0.55, 0.88 and 0.85 meV. On a 2.08 nm lattice the same ramp lowers them by 0.69, 0.78 and 0.79 meV, and on a 1.56 nm lattice by 0.70, 0.77 and 0.79 meV, so the 6.25 nm values carry lattice errors of up to about 0.14 meV. Since the ramp is imposed and not computed, only the rough size of this effect is settled. In a self-consistent theory T_ab depends on the μ_q, J gains terms from ∂T_ab/∂μ_q, and the signs behind (5) are no longer assured. Uniqueness can then fail.

Probe heating comes next. If the probes are thermally isolated, with zero heat current as well as zero charge current, they warm to 10.2, 15.2 and 10.1 K. Their potentials shift by −0.17, −0.10 and −0.19 meV. Electron–electron scattering is less certain: a phase-space estimate without its small prefactors gives a width of 0.50 meV, against ħ/(transit time) = 0.67 meV at the two-dimensional Fermi velocity, or 0.57 meV at the velocity of the lowest lead subband. Leaving out the prefactors overestimates the scattering, but a partial loss of coherence across the strip cannot be excluded. For a real device of this kind the response of the band bottoms alone gives the potentials an uncertainty of roughly 1 meV. The effect of lost coherence was not estimated and would add to it. Newton's iteration contributes nothing noticeable. The numerical output below lists the values for the 4.17 and 6.25 nm lattices; those for finer lattices, disorder and field in the leads are not listed there.

Computed results

```
effective mass 0.067 m_e; width 50 nm; length 200 nm
lattice step 4.167 nm; hopping t 32.754 meV
field 1.0 T; temperature 4.2 K; kT 0.3619 meV
mu_S 10.0 meV; mu_D 6.0 meV; bias 4.0 mV
density at mean potential 2.24e+11 cm^-2
lead subband thresholds (meV): 2.232 8.777 19.187
flow unit 2e/h x 1 meV = 77.481 nA
E=6 meV, open modes per lead 1: T_DS 0.0388, T_SD 0.1647
  from S,D,P1,P2,P3 to P1: 0.7600 0.0209 0.2033 0.0142 0.0016
  from S,D,P1,P2,P3 to P2: 0.0360 0.7583 0.0289 0.1626 0.0142
  from S,D,P1,P2,P3 to P3: 0.1578 0.0488 0.5612 0.0289 0.2033
E=8 meV, open modes per lead 1: T_DS 0.2745, T_SD 0.3378
  from S,D,P1,P2,P3 to P1: 0.0084 0.2155 0.5540 0.1746 0.0474
  from S,D,P1,P2,P3 to P2: 0.3287 0.1389 0.0742 0.2837 0.1746
  from S,D,P1,P2,P3 to P3: 0.2221 0.1416 0.0081 0.0742 0.5540
E=10 meV, open modes per lead 2: T_DS 0.3656, T_SD 0.3713
  from S,D,P1,P2,P3 to P1: 1.0613 0.0833 0.4414 0.4111 0.0029
  from S,D,P1,P2,P3 to P2: 0.1344 0.6102 0.4239 0.4203 0.4111
  from S,D,P1,P2,P3 to P3: 0.1034 0.5999 0.4314 0.4239 0.4414
energy nodes 528; up to 22.0 meV
iteration 0 start: sum |I_p| = 1.51e+02 nA
iteration 1 sweep: sum |I_p| = 1.01e+01 nA
iteration 2 Newton: sum |I_p| = 7.72e-02 nA
iteration 3 Newton: sum |I_p| = 1.10e-05 nA
iteration 4 Newton: sum |I_p| = 4.37e-13 nA
probe potentials mu_P1..P3 (meV): 9.32824 7.44970 8.59436
probe voltages V_p-V_D (mV): -3.32824 -1.44970 -2.59436
net probe currents (nA): 2.2e-14 -8.3e-14 3.3e-13
same on fresh energies (nA): -3.5e-11 1.2e-10 3.4e-11
source, drain currents (nA): 206.085 -206.085
out-and-back exchange per probe (nA): 31.571 58.594 14.552
Jacobian at the root, rows P1..P3 (units 2e^2/h):
   1.2679 -0.0716 -0.0203
   -0.2814 0.6467 -0.1693
   -0.4039 -0.0461 0.8063
Jacobian minus finite differences, max 8.8e-08 (2e^2/h)
sweeps alone: 14 sweeps, root differs 1.2e-13 meV
one-step error ratio on halving the start error: 3.983
linear-response potentials (meV): 8.49425 7.82511 8.19324
narrow lines, 0.5 K: first Newton step (meV): 38.1 -24.6
  safeguarded run: 1 sweeps, 4 Newton steps
  potentials P1, P2 (meV): 9.46123 6.83800
shift from 6.25 nm to 4.17 nm lattice (meV): 0.0046 -0.1261 0.0677
shift by linear potential ramp, 6.25 nm lattice (meV): -0.5533 -0.8782 -0.8518
thermally isolated probes: temperatures (K): 10.24 15.23 10.06
  shift of their potentials (meV): -0.1712 -0.0957 -0.1865
Zeeman splitting 0.0255 meV; lead diamagnetic shift 0.1072 meV
mean free path 7.8 um at rough mobility 1e+06 cm2/Vs
e-e phase-space width 0.50 meV; hbar/transit 0.67 meV
```
